# Logarithmic conductance of well-connected granular films under weak Coulomb blockade: a program that tests the result

```python
"""Weak Coulomb blockade in a well-connected granular conductor.

Result under test, first order in 1/g, for a d-dimensional array of grains:
    sigma/sigma0 = 1 - B(y)/(2 pi d g)
    B(y) = psi(1+y) + gamma + y psi'(1+y)  ->  ln y + 1 + gamma   (y >> 1)
g: link conductance G_T = 2 g e^2/hbar (both spins); C: link capacitance;
y = hbar G_T/(2 pi C kB T) = 2 g Ec/(pi kB T), with Ec = e^2/(2C).
The logarithm needs kB T above the escape energy g*delta (delta: level
spacing per spin). The term contains no Cooperon, so a magnetic field that
removes weak localization leaves it in place.
"""
import numpy as np
from scipy.special import digamma, polygamma
from scipy import constants as const

rng = np.random.default_rng(12345)
EULER = np.euler_gamma


def bracket(y):
    return digamma(1 + y) + EULER + y * polygamma(1, 1 + y)


def matsubara_bracket(n, y):
    return ((y / n) * (digamma(n + 1 + y) - digamma(1 + y))
            + digamma(n + 1 + y) - digamma(n + 1))


# ---- Random-matrix grains: mean tunnelling kernel and return enhancement ----
def random_grain(size, broken_time_reversal):
    a = rng.normal(size=(size, size))
    if broken_time_reversal:
        a = (a + 1j * rng.normal(size=(size, size))) / np.sqrt(2)
    return np.linalg.eigh((a + a.conj().T) / np.sqrt(8 * size))


def grain_statistics(broken_time_reversal, size=200, temp=0.05, samples=24):
    """Kernel at half the thermal time over its flat-band value; N^2<|psi|^4>."""
    kernels, returns = [], []
    density = 2 * size / np.pi            # semicircle of radius 1, at centre
    flat = (density * np.pi * temp) ** 2 / size
    for _ in range(samples):
        e1, u1 = random_grain(size, broken_time_reversal)
        e2, u2 = random_grain(size, broken_time_reversal)
        t2 = np.abs(u1.conj().T @ u2) ** 2
        w1 = 0.5 / np.cosh(e1 / (2 * temp))
        w2 = 0.5 / np.cosh(e2 / (2 * temp))
        kernels.append(w1 @ t2 @ w2 / flat)
        returns.append(size * np.mean(np.abs(u1) ** 4) * size)
    return np.mean(kernels), np.mean(returns)


kernel_zero_field, return_zero_field = grain_statistics(False)
kernel_field, return_field = grain_statistics(True)
assert abs(kernel_zero_field - 1) < 0.08 and abs(kernel_field - 1) < 0.08
assert abs(kernel_zero_field - kernel_field) < 0.08
assert return_zero_field - return_field > 0.8   # interference is reduced


# ---- Resistance between neighbouring nodes of periodic networks ----
def incidence(length, dim):
    nodes = np.arange(length ** dim).reshape((length,) * dim)
    eye = np.eye(length ** dim)
    return np.vstack([eye[np.roll(nodes, -1, axis=ax).ravel()]
                      - eye[nodes.ravel()] for ax in range(dim)])


neighbour_resistance = {}
for dim, length in ((1, 60), (2, 12), (3, 5)):
    inc = incidence(length, dim)
    res = np.einsum('bi,ij,bj->b', inc, np.linalg.pinv(inc.T @ inc), inc)
    neighbour_resistance[dim] = res[0]
    assert np.allclose(res, (1 - 1 / length ** dim) / dim, atol=1e-9)


# ---- Full nonlinear phase action on a ring of grains, by reweighting ----
def ring_response(g, slices=12, grains=3, samples=20000):
    """Uniform-field response at the first Matsubara frequency."""
    time = np.arange(slices)
    gap = time[:, None] - time[None, :]
    sine = np.sin(np.pi * gap / slices)
    np.fill_diagonal(sine, 1.0)
    alpha = (g / np.pi) * (np.pi / slices) ** 2 / sine ** 2
    np.fill_diagonal(alpha, 0.0)
    vals, vecs = np.linalg.eigh(2 * (np.diag(alpha.sum(1)) - alpha))
    root = vecs[:, 1:] / np.sqrt(vals[1:])          # static mode left out
    theta = rng.normal(size=(samples, grains, slices - 1)) @ root.T
    theta -= theta.mean(axis=1, keepdims=True)      # no winding round the ring
    i, j = np.triu_indices(slices, 1)
    weight = 2 * alpha[i, j]
    drive = np.cos(2 * np.pi * time / slices)
    d_drive = drive[i] - drive[j]
    d_theta = theta[:, :, i] - theta[:, :, j]
    cosine = np.cos(d_theta)
    excess = ((1 - cosine - d_theta ** 2 / 2) @ weight).sum(axis=1)
    prob = np.exp(-(excess - excess.mean()))
    prob /= prob.sum()
    bare = np.sum(weight * d_drive ** 2)
    direct = prob @ (cosine @ (weight * d_drive ** 2)).sum(axis=1)
    current = np.sin(d_theta) @ (weight * d_drive)
    uniform_cc = prob @ current.sum(axis=1) ** 2 / (grains * bare)
    single_cc = prob @ current[:, 0] ** 2 / bare
    full_reduction = 1 - direct / (grains * bare) + uniform_cc
    cov = root @ root.T * (1 - 1 / grains)
    spread = 0.5 * (cov[i, i] + cov[j, j] - 2 * cov[i, j])
    one_loop = np.sum(weight * d_drive ** 2 * spread) / bare
    return full_reduction, one_loop, uniform_cc, single_cc


ring = {g: ring_response(g) for g in (10, 20)}
assert abs(ring[10][0] / ring[10][1] - 1) < 0.20
assert abs(ring[20][0] / ring[20][1] - 1) < 0.10
assert ring[20][2] < 0.1 * ring[20][1]   # uniform drive: term is higher order
assert ring[20][3] > 0.5                 # one driven link: term is not small


# ---- Imaginary-time and real-frequency quadratures ----
def log_grid(y):
    u = np.linspace(np.log(1e-7), np.log(2 * np.pi * y + 1) + 14, 6001)
    return np.exp(u), u[1] - u[0]


def phase_spread(s, y):
    """Half the mean square phase change, times 2 pi d g, from noise spectrum."""
    x, du = log_grid(y)
    f = np.expm1(-x * s) * np.expm1(-x * (1 - s)) / (-np.expm1(-x))
    return np.sum(f / (1 + (x / (2 * np.pi * y)) ** 2)) * du


node, node_weight = np.polynomial.legendre.leggauss(80)
node, node_weight = (node + 1) / 2, node_weight / 2
for y in (0.7, 6.0):
    spread = np.array([phase_spread(s, y) for s in node])
    for n in (1, 2, 5):
        c = (np.pi / np.sin(np.pi * node)) ** 2
        c = c * (1 - np.cos(2 * np.pi * n * node))
        direct = np.sum(node_weight * c * spread) / (2 * np.pi ** 2 * n)
        assert abs(direct / matsubara_bracket(n, y) - 1) < 1e-3


def bracket_quadrature(y):
    x, du = log_grid(y)
    xs = np.clip(x, 1e-3, 600)
    h = 1 / np.tanh(xs / 2) - xs / (2 * np.sinh(xs / 2) ** 2)
    h = np.where(x < 1e-3, x / 3, h)
    return np.sum(h / (1 + (x / (2 * np.pi * y)) ** 2)) * du


for y in (0.05, 1.0, 10.0, 300.0):
    assert abs(bracket_quadrature(y) / bracket(y) - 1) < 1e-4
assert abs(bracket(10.) - np.log(10.) - 1 - EULER - 1 / 1200) < 1e-4


# ---- Two-junction island: master equation at high temperature ----
def island_reduction(temp, bias):
    """Energies in Ec = e^2/(2C) of one junction; island capacitance 2C."""
    n = np.arange(-150, 151)
    step = n[:-1] + 0.5                       # energy(n+1) - energy(n)

    def rate(gain):
        """gain/(1 - exp(-gain/temp)), whose limit at zero gain is temp."""
        zero = gain == 0
        safe = np.where(zero, 1.0, gain)
        return np.where(zero, temp, safe / (-np.expm1(-safe / temp)))
    up_l, up_r = rate(-step + bias / 2), rate(-step - bias / 2)
    down_l, down_r = rate(step - bias / 2), rate(step + bias / 2)
    logp = np.append(0, np.cumsum(np.log((up_l + up_r) / (down_l + down_r))))
    p = np.exp(logp - logp.max())
    p /= p.sum()
    current = np.sum(p[:-1] * up_l - p[1:] * down_l)
    return 1 - current / (bias / 2)


island_temp, island_g = 100.0, 0.01
island_master = island_reduction(island_temp, 1.0)
island_formula = 0.5 * bracket(2 * island_g / (np.pi * island_temp)) \
    / (2 * np.pi * island_g)
assert abs(island_master / island_formula - 1) < 0.03


# ---- Capacitance to ground: average of the bracket over lattice waves ----
def grounded_bracket(y, ratio, points=128):
    q = 2 * np.pi * (np.arange(points) + 0.5) / points
    lap = 4 - 2 * np.cos(q)[:, None] - 2 * np.cos(q)[None, :]
    return np.mean(bracket(y * lap / (ratio + lap)))


grounded_slope = (grounded_bracket(2000., 1.0)
                  - grounded_bracket(200., 1.0)) / np.log(10)
assert abs(grounded_slope - 1) < 0.02


# ---- Unequal boundaries: low-temperature slope relative to equal ones ----
def disorder_slope(log_spread, length=12, samples=12):
    inc = incidence(length, 2)
    sites = length ** 2
    field = np.append(np.ones(sites), np.zeros(sites))
    ratios = []
    for _ in range(samples):
        cond = np.exp(log_spread * rng.normal(size=2 * sites))
        inverse = np.linalg.pinv(inc.T @ (cond[:, None] * inc))
        res = np.einsum('bi,ij,bj->b', inc, inverse, inc)
        drop = field - inc @ (inverse @ (inc.T @ (cond * field)))
        ratios.append(np.sum(cond * res * drop ** 2) / (sites / 2))
    return np.mean(ratios) / (1 - 1 / sites)


# ---- Worked example: rough values for a thin indium tin oxide film ----
e, hbar, kB = const.e, const.hbar, const.k
density, mass, mobility = 5e26, 0.35 * const.m_e, 40e-4
width, thick, barrier, eps_r = 50e-9, 25e-9, 1.5e-9, 4.0
R_link, dim = 800.0, 2
phonon_mobility_300 = 200e-4       # rough phonon-limited mobility at 300 K
eps_around, log_spread, field_T = 2.5, 0.5, 1.0

G_link = 1 / R_link
g = G_link * hbar / (2 * e ** 2)
C = const.epsilon_0 * eps_r * width * thick / barrier
Ec = e ** 2 / (2 * C)
kF = (3 * np.pi ** 2 * density) ** (1 / 3)
EF = (hbar * kF) ** 2 / (2 * mass)
delta = 1 / (0.75 * density / EF * width ** 2 * thick)
channels = kF ** 2 * width * thick / (4 * np.pi)
transmission = 2 * np.pi * g / channels
R_grain = 1 / (density * e * mobility * thick)
thouless = hbar * (2 * EF * mobility / (3 * e)) / width ** 2
C_ground = 8 * const.epsilon_0 * eps_around * width / 2
coefficient = 1 / (2 * np.pi * dim * g)
slope = e ** 2 / (2 * np.pi * hbar)
assert g > 1 and transmission < 0.1 and R_grain < R_link / 4


def y_of(T):
    return hbar * G_link / (2 * np.pi * C * kB * T)


def weak_localization(T):
    escape_over_dephasing = g * delta / (kB * T / (2 * dim * g))
    return np.log(1 + escape_over_dephasing) / (4 * np.pi ** 2 * g)


cold, warm = 5.0, 50.0
change = coefficient * (bracket(y_of(cold)) - bracket(y_of(warm)))
ratio = C_ground / C
change_ground = coefficient * (grounded_bracket(y_of(cold), ratio)
                               - grounded_bracket(y_of(warm), ratio))
phonon = warm / 300 / (density * e * phonon_mobility_300 * thick)

print(f"kernel/flat, no field and field: {kernel_zero_field:.3f} {kernel_field:.3f}")
print(f"return factor, no field and field: {return_zero_field:.2f} {return_field:.2f}")
print("neighbour resistance/R, d=1,2,3:",
      *[f"{neighbour_resistance[k]:.4f}" for k in (1, 2, 3)])
for gg in (10, 20):
    a, b, c, s = ring[gg]
    print(f"ring g={gg}: full {a:.5f} one-loop {b:.5f}")
    print(f"  current term: uniform {c:.6f} single link {s:.3f}")
print(f"island reduction, master {island_master:.6f} formula {island_formula:.6f}")
print(f"log slope with ground capacitance = C: {grounded_slope:.4f}")
print(f"input density {density*1e-6:.1e} cm^-3, mass {mass/const.m_e:.2f} m_e")
print(f"input grain mobility {mobility*1e4:.0f} cm2/Vs")
print(f"input grain width {width*1e9:.0f} nm, thickness {thick*1e9:.0f} nm")
print(f"input barrier {barrier*1e9:.1f} nm, permittivity {eps_r:.1f}")
print(f"input link resistance {R_link:.0f} ohm")
print(f"link conductance {G_link*1e6:.1f} uS, g = {g:.3f}")
print(f"link capacitance {C*1e18:.2f} aF, Ec/kB = {Ec/kB:.1f} K")
print(f"charge relaxation scale hbar G/(C kB) = {hbar*G_link/C/kB:.1f} K")
print(f"Fermi energy {EF/e:.3f} eV")
print(f"level spacing delta/kB = {delta/kB:.3f} K")
print(f"escape g*delta/kB: one link {g*delta/kB:.3f} K, four {4*g*delta/kB:.2f} K")
print(f"coefficient 1/(2 pi d g) = {coefficient:.5f}")
print(f"universal slope dG/dlnT = {slope*1e6:.2f} uS")
for T in (5.0, 10.0, 20.0, 50.0):
    y = y_of(T)
    full = coefficient * bracket(y)
    log_form = coefficient * (np.log(y) + 1 + EULER)
    print(f"T={T:.0f} K: y {y:.3f} B {bracket(y):.3f} reduction {100*full:.2f} %")
    print(f"  log form {100*log_form:.2f} %, sheet G {G_link*(1-full)*1e6:.1f} uS")
print(f"Coulomb change 50 to 5 K: {100*change:.2f} % of G_T")
print(f"weak localization at 5 K, 50 K: {100*weak_localization(cold):.2f} %"
      f" {100*weak_localization(warm):.2f} %")
print(f"field scale hbar/(4 e a^2) = {hbar/(4*e*width**2):.3f} T")
print(f"at {field_T:.0f} T: Zeeman splitting/kB"
      f" {2*const.value('Bohr magneton')*field_T/kB:.2f} K")
print(f"at {field_T:.0f} T: (mobility*B)^2 = {(mobility*field_T)**2:.1e}")
print(f"channels per spin {channels:.0f}, mean transmission {transmission:.4f}")
print(f"grain sheet resistance {R_grain:.1f} ohm, over link {R_grain/R_link:.3f}")
print(f"grain diffusion energy hbar D/a^2/kB = {thouless/kB:.2f} K")
print(f"in-grain interaction term per e-fold"
      f" {100*R_grain*e**2/(2*np.pi**2*hbar):.2f} %")
print(f"input phonon mobility at 300 K {phonon_mobility_300*1e4:.0f} cm2/Vs")
print(f"phonon resistance at 50 K over link {100*phonon/R_link:.2f} %")
print(f"ground capacitance {C_ground*1e18:.2f} aF (permittivity {eps_around:.1f})")
print(f"  Coulomb change with it: {100*change_ground:.2f} %")
print(f"slope factor, ln-conductance spread {log_spread:.1f}:"
      f" {disorder_slope(log_spread):.3f}")
print(f"square of reduction at 5 K: {100*(coefficient*bracket(y_of(cold)))**2:.2f} %")
print(f"kB T/EF at 50 K: {kB*warm/EF:.4f}")
print("finished without a failed check")
```

It prints:

```
kernel/flat, no field and field: 0.967 0.979
return factor, no field and field: 2.97 1.99
neighbour resistance/R, d=1,2,3: 0.9833 0.4965 0.3307
ring g=10: full 0.03569 one-loop 0.03495
  current term: uniform 0.000137 single link 0.650
ring g=20: full 0.01763 one-loop 0.01748
  current term: uniform 0.000034 single link 0.656
island reduction, master 0.001665 formula 0.001667
log slope with ground capacitance = C: 0.9999
input density 5.0e+20 cm^-3, mass 0.35 m_e
input grain mobility 40 cm2/Vs
input grain width 50 nm, thickness 25 nm
input barrier 1.5 nm, permittivity 4.0
input link resistance 800 ohm
link conductance 1250.0 uS, g = 2.568
link capacitance 29.51 aF, Ec/kB = 31.5 K
charge relaxation scale hbar G/(C kB) = 323.5 K
Fermi energy 0.656 eV
level spacing delta/kB = 0.325 K
escape g*delta/kB: one link 0.834 K, four 3.34 K
coefficient 1/(2 pi d g) = 0.03099
universal slope dG/dlnT = 38.74 uS
T=5 K: y 10.297 B 3.910 reduction 12.12 %
  log form 12.12 %, sheet G 1098.5 uS
T=10 K: y 5.149 B 3.219 reduction 9.98 %
  log form 9.97 %, sheet G 1125.3 uS
T=20 K: y 2.574 B 2.535 reduction 7.86 %
  log form 7.82 %, sheet G 1151.8 uS
T=50 K: y 1.030 B 1.671 reduction 5.18 %
  log form 4.98 %, sheet G 1185.3 uS
Coulomb change 50 to 5 K: 6.94 % of G_T
weak localization at 5 K, 50 K: 0.98 % 0.16 %
field scale hbar/(4 e a^2) = 0.066 T
at 1 T: Zeeman splitting/kB 1.34 K
at 1 T: (mobility*B)^2 = 1.6e-05
channels per spin 600, mean transmission 0.0269
grain sheet resistance 124.8 ohm, over link 0.156
grain diffusion energy hbar D/a^2/kB = 5.35 K
in-grain interaction term per e-fold 0.15 %
input phonon mobility at 300 K 200 cm2/Vs
phonon resistance at 50 K over link 0.52 %
ground capacitance 4.43 aF (permittivity 2.5)
  Coulomb change with it: 6.90 %
slope factor, ln-conductance spread 0.5: 1.003
square of reduction at 5 K: 1.47 %
kB T/EF at 50 K: 0.0066
finished without a failed check
```
